**Depth variance from on-off bubble masking**

The program tests the long-time law Var h = 2R²θ(1−θ)τt, where h is the etch depth, R the open-surface rate, θ the bubble coverage, τ the one-sided integral correlation time of the mask and t the etch time. For exponential stays it asserts that the finite-time formula agrees with moments from a matrix exponential, and that τ agrees with quadrature of the numerical autocorrelation. Event-by-event sampling tests τ = (1−θ)⟨T²⟩/(2⟨T⟩) for exponential, equal and mixed stays T, and also the added variance from permanent differences between sites. Further assertions cover the hydrogen supply, the isotropic sideways reach, the shrinking of a lone island and the variance of the height map without step motion. For 1 µm/min, 10 % coverage, 5 s mean exponential stays and one hour, the output gives a mean depth of 54 µm and a standard deviation of 0.90 µm. The assumed permanent spreads in coverage and temperature raise the latter to 1.12 µm. Step motion at the assumed speeds of 0.5R and R multiplies the bubble-induced standard deviation by about 0.91 and 0.85; these two factors are simulation estimates and are not asserted.

## Numerical check

```python
# Result under test: a surface point etches at rate R when open and not at all
# when masked by a bubble.  With coverage theta and integral correlation time
# tau of the on-off mask, the long-time depth variance is
#     Var h = 2 R^2 theta (1 - theta) tau t.
# For random arrivals, tau = (1 - theta) <T^2> / (2 <T>), T = bubble stay.
# Lengths are in micrometres and times in seconds unless a label says otherwise.
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.integrate import quad

rng = np.random.default_rng(12345)

# ---------------- inputs of the worked example ----------------
rate_per_min = 1.0
R = rate_per_min / 60.0
theta = 0.10
stay = 5.0
t_end = 3600.0
contact_diameter = 200.0
bubble_diameter = 500.0
temperature = 353.15
leak = 0.10                # etch rate under a bubble / open rate
coverage_spread = 0.01     # permanent site-to-site standard deviation
temperature_spread = 0.1   # K, permanent standard deviation
activation_eV = 0.6


def long_time_variance(tau_c, t):
    return 2 * R**2 * theta * (1 - theta) * tau_c * t


def telegraph_variance(tau_c, t):
    return (2 * R**2 * theta * (1 - theta) * tau_c
            * (t - tau_c * (1 - np.exp(-t / tau_c))))


# ---------------- two-state process from its generator ----------------
gap = stay * (1 - theta) / theta
Q = np.array([[-1 / gap, 1 / gap], [1 / stay, -1 / stay]])  # open, masked
stationary = np.array([1 - theta, theta])
assert np.allclose(stationary @ Q, 0, atol=1e-14)


def autocorrelation(s):
    both_masked = theta * expm(Q * s)[1, 1]
    return (both_masked - theta**2) / (theta * (1 - theta))


tau = (1 - theta) * stay
tau_numeric = quad(autocorrelation, 0, 30 * tau, epsabs=1e-9, limit=200)[0]
assert abs(tau_numeric / tau - 1) < 1e-6


def variance_from_generator(t):
    """Exact first and second moments from a block matrix exponential."""
    D, Z = np.diag([R, 0.0]), np.zeros((2, 2))
    E = expm(np.block([[Q, D, Z], [Z, Q, D], [Z, Z, Q]]) * t)
    mean = stationary @ E[0:2, 2:4] @ np.ones(2)
    second = 2 * stationary @ E[0:2, 4:6] @ np.ones(2)
    return mean, second - mean**2


for t in (0.05, 1.0, 5.0, 50.0, t_end):
    mean_t, var_t = variance_from_generator(t)
    assert abs(mean_t / ((1 - theta) * R * t) - 1) < 1e-8
    assert abs(var_t / telegraph_variance(tau, t) - 1) < 1e-5
mean_depth, var_exact = variance_from_generator(t_end)
var_long = long_time_variance(tau, t_end)
assert abs(var_exact / var_long - 1) < 0.01
var_short = variance_from_generator(0.05)[1]
assert abs(var_short / (R**2 * theta * (1 - theta) * 0.05**2) - 1) < 0.01
ratio_5s = variance_from_generator(5.0)[1] / long_time_variance(tau, 5.0)


# ---------------- event-by-event sampling ----------------
def sample_open_time(cover, lengths=None, n=20000, events=170):
    """Open time in [0, t_end]; lengths=None means exponential stays,
    otherwise stays are drawn with equal chance from the listed lengths."""
    cover = np.broadcast_to(cover, (n,))
    gaps = rng.exponential(1.0, (n, events))
    gaps *= (stay * (1 - cover) / cover)[:, None]
    masked_at_start = rng.random(n) < cover
    gaps[masked_at_start, 0] = 0.0
    if lengths is None:
        stays = rng.exponential(stay, (n, events))
    else:
        lengths = np.asarray(lengths, float)
        stays = rng.choice(lengths, (n, events))
        k = masked_at_start.sum()
        met = rng.choice(lengths, k, p=lengths / lengths.sum())
        stays[masked_at_start, 0] = met * rng.random(k)
    ends = np.cumsum(gaps + stays, axis=1)
    assert ends[:, -1].min() > t_end
    begins = ends - stays
    covered = np.clip(np.minimum(ends, t_end) - begins, 0, None).sum(axis=1)
    return t_end - covered


# sampling error of a variance from 20000 paths is about 1 percent
sampled = {}
cases = {"exponential": (None, 2 * stay**2),
         "equal": ([stay], stay**2),
         "mixed": ([1.0, 9.0], (1.0 + 81.0) / 2)}
for name, (lengths, mean_square) in cases.items():
    tau_case = (1 - theta) * mean_square / (2 * stay)
    depth = R * sample_open_time(theta, lengths)
    predicted = long_time_variance(tau_case, t_end)
    assert abs(depth.mean() / ((1 - theta) * R * t_end) - 1) < 0.002
    assert abs(depth.var() / predicted - 1) < 0.05
    sampled[name] = (tau_case, predicted, depth.var())

# ---------------- permanent differences between sites ----------------
kT_eV = const.k * temperature / const.e
rate_change_per_K = activation_eV / (kT_eV * temperature)
relative_rate_spread = rate_change_per_K * temperature_spread
sd_cover = R * coverage_spread * t_end
sd_temp = (1 - theta) * R * relative_rate_spread * t_end
var_total = var_long + sd_cover**2 + sd_temp**2
site_cover = np.clip(rng.normal(theta, coverage_spread, 20000), 0.03, 0.16)
site_rate = R * (1 + relative_rate_spread * rng.normal(size=20000))
site_depth = site_rate * sample_open_time(site_cover)
assert abs(site_depth.var() / var_total - 1) < 0.05
t_cross = (var_long / t_end) / ((sd_cover**2 + sd_temp**2) / t_end**2)

# ---------------- hydrogen balance ----------------
a_si = const.physical_constants["lattice parameter of silicon"][0]
si_density = 8 / a_si**3
gas_volume_per_molecule = const.k * temperature / const.atm
gas_made = 2 * si_density * (1 - theta) * R * gas_volume_per_molecule
contact_area = np.pi * contact_diameter**2 / 4
bubble_volume = np.pi * bubble_diameter**3 / 6
gas_carried = theta / (stay * contact_area) * bubble_volume
assert gas_carried < gas_made

# ---------------- sideways motion of steps: isotropic ----------------
step = R * stay
reach_iso = np.sqrt(2 * mean_depth * step - step**2)
x = np.arange(-1000, 1001) * 0.01
start_height = np.where(x < -1e-9, step, 0.0)
front = np.min(start_height[None, :]
               - np.sqrt(mean_depth**2 - (x[:, None] - x[None, :])**2), axis=1)
lowered = (x < 0) & (front < step - mean_depth - 1e-9)
assert abs(-x[lowered].min() - reach_iso) < 0.03

# ---------------- sideways motion of steps: crystal ----------------
layers, cells = 12, 512
# mean advance per pass, over directions, of alternating cross and square
advance = 0.5 * (4 / np.pi * np.sqrt(0.5) + 4 / np.pi)
pixel = mean_depth / (layers * advance)
index = np.fft.fftfreq(cells, 1 / cells)
disc = (index[:, None]**2 + index[None, :]**2
        <= (contact_diameter / 2 / pixel)**2).astype(float)
disc_ft = np.fft.rfft2(disc)


def neighbour_min(z, axis):
    return np.minimum(z, np.minimum(np.roll(z, 1, axis), np.roll(z, -1, axis)))


def retreat(z, square):
    if square:
        return neighbour_min(neighbour_min(z, 0), 1)
    return np.minimum(neighbour_min(z, 0), neighbour_min(z, 1))


island = disc.copy()
for k in range(layers):
    island = retreat(island, k % 2 == 1)
island_radius = np.sqrt(island.sum() / np.pi) * pixel
assert abs(island_radius - (contact_diameter / 2 - mean_depth)) < 3.0

variances = []
for run in range(6):
    still = np.zeros((cells, cells))
    slow, fast = still.copy(), still.copy()
    for k in range(layers):
        visits = rng.poisson(theta * t_end / (layers * stay * disc.sum()),
                             (cells, cells))
        masked_time = np.zeros((cells, cells))
        hit = visits > 0
        masked_time[hit] = rng.gamma(visits[hit], stay)
        added = R * np.fft.irfft2(np.fft.rfft2(masked_time) * disc_ft,
                                  s=(cells, cells))
        still, slow, fast = still + added, slow + added, fast + added
        fast = retreat(fast, k % 2 == 1)
        if k % 2 == 1:
            slow = retreat(slow, k % 4 == 3)
    variances.append([still.var(), slow.var(), fast.var()])
var_still, var_slow, var_fast = np.mean(variances, axis=0)
# linear sum of independent visits; finite area leaves a few percent of noise
assert abs(var_still / (2 * R**2 * theta * stay * t_end) - 1) < 0.15
factor_slow = np.sqrt(var_slow / var_still)
factor_fast = np.sqrt(var_fast / var_still)

# ---------------- output ----------------
print(f"open-surface rate R: {rate_per_min:.2f} um/min = {R:.5f} um/s")
print(f"coverage theta: {theta:.2f}")
print(f"mean bubble stay: {stay:.1f} s")
print(f"mean open gap: {gap:.1f} s")
print(f"etch time: {t_end:.0f} s")
print(f"correlation time, formula: {tau:.3f} s")
print(f"correlation time, quadrature: {tau_numeric:.3f} s")
print(f"mean depth: {mean_depth:.2f} um")
print(f"variance growth rate: {var_long / t_end:.3e} um^2/s")
print(f"variance, long-time law: {var_long:.4f} um^2")
print(f"variance, matrix exponential: {var_exact:.4f} um^2")
print(f"standard deviation: {np.sqrt(var_long):.3f} um")
print(f"std deviation / mean depth: {np.sqrt(var_long) / mean_depth:.4f}")
print(f"true / long-time variance at 5 s: {ratio_5s:.3f}")
print(f"bubble visits per point: {theta * t_end / stay:.0f}")
print(f"depth step per mean stay: {step:.4f} um")
for name, (tau_case, predicted, found) in sampled.items():
    print(f"{name} stays: tau {tau_case:.3f} s")
    print(f"  variance law {predicted:.3f}, sampled {found:.3f} um^2")
print(f"temperature: {temperature:.2f} K")
print(f"contact diameter: {contact_diameter:.0f} um")
print(f"bubble diameter: {bubble_diameter:.0f} um")
print(f"H2 made, as gas layer: {gas_made:.1f} um/s")
print(f"H2 carried by bubbles: {gas_carried:.1f} um/s")
print(f"carried fraction: {gas_carried / gas_made:.2f}")
print(f"assumed leak under bubble: {leak:.2f} of R")
print(f"std deviation with leak: {(1 - leak) * np.sqrt(var_long):.3f} um")
print(f"assumed coverage spread: {coverage_spread:.3f}")
print(f"std deviation from it alone: {sd_cover:.3f} um")
print(f"assumed activation energy: {activation_eV:.2f} eV")
print(f"rate change per kelvin: {100 * rate_change_per_K:.2f} %")
print(f"assumed temperature spread: {temperature_spread:.2f} K")
print(f"std deviation from it alone: {sd_temp:.3f} um")
print(f"total variance with both spreads: {var_total:.3f} um^2")
print(f"  same, sampled: {site_depth.var():.3f} um^2")
print(f"total std deviation: {np.sqrt(var_total):.3f} um")
print(f"time when spreads equal bubble term: {t_cross:.0f} s")
print(f"isotropic sideways reach: {reach_iso:.2f} um")
print(f"crystal step reach at speed R: {mean_depth:.1f} um")
print(f"lone island radius left: {island_radius:.1f} um")
print(f"std deviation factor, step speed 0.5 R: {factor_slow:.3f}")
print(f"std deviation factor, step speed R: {factor_fast:.3f}")
print("all good")
```

Printed output:

```
open-surface rate R: 1.00 um/min = 0.01667 um/s
coverage theta: 0.10
mean bubble stay: 5.0 s
mean open gap: 45.0 s
etch time: 3600 s
correlation time, formula: 4.500 s
correlation time, quadrature: 4.500 s
mean depth: 54.00 um
variance growth rate: 2.250e-04 um^2/s
variance, long-time law: 0.8100 um^2
variance, matrix exponential: 0.8090 um^2
standard deviation: 0.900 um
std deviation / mean depth: 0.0167
true / long-time variance at 5 s: 0.396
bubble visits per point: 72
depth step per mean stay: 0.0833 um
exponential stays: tau 4.500 s
  variance law 0.810, sampled 0.798 um^2
equal stays: tau 2.250 s
  variance law 0.405, sampled 0.406 um^2
mixed stays: tau 3.690 s
  variance law 0.664, sampled 0.673 um^2
temperature: 353.15 K
contact diameter: 200 um
bubble diameter: 500 um
H2 made, as gas layer: 72.1 um/s
H2 carried by bubbles: 41.7 um/s
carried fraction: 0.58
assumed leak under bubble: 0.10 of R
std deviation with leak: 0.810 um
assumed coverage spread: 0.010
std deviation from it alone: 0.600 um
assumed activation energy: 0.60 eV
rate change per kelvin: 5.58 %
assumed temperature spread: 0.10 K
std deviation from it alone: 0.301 um
total variance with both spreads: 1.261 um^2
  same, sampled: 1.248 um^2
total std deviation: 1.123 um
time when spreads equal bubble term: 6467 s
isotropic sideways reach: 3.00 um
crystal step reach at speed R: 54.0 um
lone island radius left: 44.9 um
std deviation factor, step speed 0.5 R: 0.909
std deviation factor, step speed R: 0.847
all good
```
